An abundant carbon antisite in SiC can be electrically silent

**Q.** I have deep-level transient spectra, DLTS, of n-type silicon carbide. The strongest peak is the one attributed to the carbon vacancy, and nothing in the spectrum is assigned to the carbon antisite, a carbon atom on a silicon site. I conclude that antisites are rarer than vacancies. A common defect must give a strong peak.

**A.** The spectrum counts defects that trap a carrier and later release it. Abundance is a different quantity, so take it first. Let M silicon sites hold n antisites, each costing a formation energy E_f. Neglect their interaction and the change in vibrational entropy. The free energy is

F(n) = n E_f − kT ln[M!/(n!(M−n)!)].

With Stirling's formula, ln n! ≈ n ln n − n, the derivative of the logarithm is ln[(M−n)/n]. The minimum is therefore at

E_f = kT ln[(M−n)/n], so n/M = 1/[1 + exp(E_f/kT)].

For E_f ≫ kT this is exp(−E_f/kT). For a neutral defect, no energy level in the gap has entered.

**Q.** Put numbers in. Which of the two defects wins?

**A.** I take rough values in the range that first-principles calculations give for neutral defects: 3.5 eV for the antisite and 4.5 eV for the carbon vacancy. Both depend on whether the crystal grows carbon-rich or silicon-rich. For the antisite,

E_f = E(defect) − E(host) + μ_Si − μ_C,

because a silicon atom goes to its reservoir and a carbon atom comes from one; μ is the energy per atom there.

Suppose equilibrium is frozen in at a growth temperature of 2300 K, where kT = 0.198 eV. Each sublattice has 4.8×10²² sites per cm³. Then

n(antisite) = 4.8×10²² exp(−3.5/0.1982) ≈ 1.0×10¹⁵ cm⁻³,
n(vacancy) = 4.8×10²² exp(−4.5/0.1982) ≈ 6.6×10¹² cm⁻³.

The ratio is about 155. An error of 0.5 eV in one formation energy changes that concentration by a factor of 12.5. Two such errors in opposite directions could remove the whole advantage, so the ratio illustrates the argument and is not a prediction for your wafer.

**Q.** Suppose the antisite is that common. Why should it not trap electrons? Every defect disturbs the crystal.

**A.** A disturbance need not produce a charge-transition level. Let E_q be the total energy of the crystal with the defect in charge state q. Charging it exchanges electrons with a reservoir at the Fermi energy E_F, so the formation energy contains E_q + qE_F. Two charge states are equally favourable where these sums agree:

E_0 = E_−1 − E_F gives ε(0/−) = E_−1 − E_0,
E_+1 + E_F = E_0 gives ε(+/0) = E_0 − E_+1.

Suppose the neutral defect binds neither an extra electron nor a hole. In a large crystal the added electron then goes to the conduction-band edge E_c, and a removed electron comes from the valence-band edge E_v. Hence

ε(0/−) = E_c and ε(+/0) = E_v.

For every Fermi energy between the edges the defect stays neutral. This assumes that the lattice does not distort around a carrier strongly enough to trap it, a point we must come back to.

**Q.** Carbon and silicon both have four valence electrons. Is that already the proof that nothing is bound?

**A.** No. Equal valence means that the neutral defect has the right number of electrons to fill the valence states, with none left over and none missing. It does not forbid the new atom from pulling a state into the gap. For that we need the strength of its potential.

Take one orbital |0⟩ on the substituted site and let its energy change by U, the carbon value minus the silicon value. With host Hamiltonian H, a state of energy E in the gap obeys

(E − H)|ψ⟩ = U|0⟩⟨0|ψ⟩.

Since E is not a host energy, E − H can be inverted. Apply the inverse and project on ⟨0|:

⟨0|ψ⟩ = U G(E)⟨0|ψ⟩, G(E) = Σ_n |⟨0|n⟩|²/(E − E_n).

If ⟨0|ψ⟩ were zero, the right side of the first equation would vanish and E would have to be a host energy. So we may divide by it:

1 = U G(E).

In the gap

dG/dE = −Σ_n |⟨0|n⟩|²/(E − E_n)² < 0,

so G is lowest at E_c. Carbon binds its electrons more deeply than silicon, so U < 0 and a level needs G(E) = 1/U, a negative number. If G(E_c) lies above 1/U, G never gets down to it and there is no level. If G(E_c) is negative, the threshold is

U_c = 1/G(E_c),

and an attractive U must be more negative than this to bind.

**Q.** As E approaches E_c the denominators go to zero. Doesn't G(E_c) become infinitely negative, so that any attraction binds?

**A.** That depends on dimension. Let the energy be a distance δ below an ordinary parabolic edge. In atomic units the nearby states, with wave number κ and mass m, contribute in three dimensions an amount proportional to

−∫ κ² dκ / (δ + κ²/2m).

At δ = 0 the factor κ² cancels the vanishing denominator, and the contribution from small κ is finite. In two dimensions the numerator is κ dκ, the integral diverges logarithmically, and an arbitrarily weak attraction binds if the orbital has weight at the edge. A bulk crystal with a three-dimensional parabolic edge has a finite threshold.

**Q.** But a phosphorus or nitrogen donor gives a level however gentle it is. Why does the antisite escape?

**A.** The ionized donor is charged, and its attraction has a long Coulomb tail. For an electron of effective mass m in a medium of relative permittivity ε_r, try the wavefunction exp(−αr). In atomic units its kinetic energy is α²/2m and the mean of 1/r is α, so

E(α) = α²/2m − α/ε_r.

The minimum is at α = m/ε_r, where E = −m/(2ε_r²). This is negative however large ε_r is. With the rough values m = 0.35 and ε_r = 9.7, the depth is 13.6 × 0.35/9.7² = 0.051 eV.

Compare a neutral well of depth V₀ and radius R. Write the lowest spherical state as u(r)/r. Inside, at zero energy, u = sin κr with κ² = 2mV₀. Outside, a state about to become bound has constant u, so the slope must vanish at R. This first happens at κR = π/2, which gives

V₀ = π²/(8mR²).

A shallower well binds nothing. The antisite is the neutral kind: its nuclear charge differs from silicon's, but its ionic core has the same charge of +4.

**Q.** Then the argument rests on the size of U. How large is it, compared with the threshold?

**A.** I can answer for a lattice model with one s and three p orbitals on every atom. Its parameters are round numbers chosen to give a gap like that of cubic SiC:

silicon: E_s = −4.8 eV, E_p = 4.3 eV
carbon: E_s = −8.5 eV, E_p = 2.1 eV.

Let s_i = ±1 be the signs of the components of a bond from silicon to carbon. In the order silicon orbital, carbon orbital, the couplings are

s–s: V_ss/4
s–p_i: s_i V_sp/4
p_i–s: −s_i V_sp/4
p_i–p_i: V_xx/4
p_i–p_j: s_i s_j V_xy/4 for i ≠ j,

with V_ss = −12.4, V_xx = 4.5, V_xy = 5.9 and V_sp = 6.0 eV. Silicon p orbitals on neighbouring silicon sites are also coupled, by 1.3 l_i l_j eV, where l is the unit vector between the sites. Diagonalizing the Bloch Hamiltonian gives a gap of 2.43 eV.

The antisite has

U_s = −8.5 + 4.8 = −3.7 eV,
U_p = 2.1 − 4.3 = −2.2 eV.

The tetrahedral site keeps these channels apart. A half-turn about the x axis reverses p_y and p_z but leaves s and p_x alone, so G cannot connect the two groups. The half-turns about y and z remove the remaining cross terms, and the threefold axes make the three p channels equal. Each channel has its own condition 1 = UG.

I summed G over a mesh of 28³ wave vectors. Near the edge G varies as a constant plus a multiple of √δ, if the orbital has weight at the edge. To see this, write the earlier integrand as κ²/(δ + κ²/2m) = 2m − 2mδ/(δ + κ²/2m); the first term gives a constant and the second integrates to a multiple of √δ. Since √0.16 is twice √0.04, the combination 2G(E_c − 0.04 eV) − G(E_c − 0.16 eV) removes the square-root term. It gives

s: G(E_c) = −0.075 eV⁻¹, but 1/U_s = −0.270 eV⁻¹
p: G(E_c) = −0.129 eV⁻¹, but 1/U_p = −0.455 eV⁻¹.

In neither channel does G reach the value needed. The p threshold is U_c = −7.8 eV, about 3.5 times the antisite's shift. Going from a 20³ to a 28³ mesh moved it by 0.06 eV. The extrapolation makes a larger error, because it leaves a term proportional to δ. In the s channel there is in fact no square-root term to remove: the conduction minimum lies at X, where the silicon s orbital has no weight. Summing at the edge itself, on a mesh refined there, gives G(E_c) = −0.070 eV⁻¹ for s and −0.125 eV⁻¹ for p, and a p threshold of −8.0 eV. The antisite is then slightly further from binding.

**Q.** So an isovalent atom could bind if it were different enough?

**A.** Yes, and that is why "isovalent, therefore no level" fails as a rule. In the same host, with the p shift set to −13.5 eV, the equation has a root 0.5 eV below E_c. I chose that shift to produce the root; it does not represent a particular element.

**Q.** I have seen supercell calculations in which a defect state appears slightly below the conduction band. How would I know it is not a real level?

**A.** Enlarge the cell. An unbound edge state spreads over the whole cell, so its probability on the defect site falls as one over the number of atoms. To first order its energy shift is U times that probability and falls in the same way. Doubling the cell edge should divide the shift by about eight. A bound state keeps a finite probability on the site, and its depth settles.

For a periodic cell the condition 1 = UG still holds, with G summed over the wave vectors that the cell folds to zero. Its roots give these p-level depths below the conduction edge:

64 atoms: antisite 0.065 eV; strong shift 0.765 eV
512 atoms: antisite 0.0085 eV; strong shift 0.519 eV
4096 atoms: antisite 0.0011 eV; strong shift 0.500 eV.

The antisite's depth falls by factors of 7.6 and 7.8. The strong perturbation converges to its 0.5 eV level. For the 64-atom cell I also diagonalized the full defect Hamiltonian, and its levels agreed with the roots to about 10⁻¹⁴ eV. The 0.065 eV in that cell is a finite-size shift, although by itself it could pass for a shallow level.

**Q.** You changed the atom but left its neighbours in place. A C–C bond is shorter than a Si–C bond. Couldn't that relaxation create the level?

**A.** It changes the couplings, so it has to be included. Move the four neighbours inward by 12 % of the original bond length d, a rough figure, and let each coupling vary as the inverse square of its bond length. The inner couplings grow by 1/0.88² = 1.29.

Each neighbour also has three back bonds. Let a be the unit vector from the neighbour towards the antisite and b the one along a back bond. The tetrahedral angle gives a·b = −1/3. After the inward step 0.12d a, the back bond is d(b − 0.12a), and its squared length is

d²[1 + 0.12² − 2(0.12)(−1/3)] = 1.094 d².

The twelve back-bond couplings therefore fall by a factor 1/1.094 = 0.914. I kept the bond directions in the couplings unchanged.

Direct diagonalization, with the same number of filled states as in the host, places the highest filled state 0.006 eV above E_v in the 64-atom cell and 0.0008 eV above it in the 512-atom cell. The lowest empty state is 0.046 and then 0.006 eV below E_c. Both displacements fall by a factor of seven to eight, as for unbound states. The larger cell shows no state further than 0.006 eV into the gap. Turning the couplings with the bonds changes its two displacements to 0.005 and 0.008 eV, and they still fall by a factor of seven to eight between the cells. In all these cells the antisite keeps the p coupling of a silicon atom to its second neighbours, a simplification of the model. Removing that coupling, with the bond directions turned, creates no level either: in the 512-atom cell the highest filled state is 0.002 eV above E_v, and the lowest empty state lies 0.015 eV above E_c, outside the gap. Both displacements are about eight times smaller than in the 64-atom cell.

**Q.** Is the same true if a carrier arrives and the lattice distorts around it?

**A.** I have not calculated that. Self-trapping is one way in which the conclusion could fail while the neutral defect has no level. As a guide to the margin for an added electron, with the bonds held fixed the distortion would have to lower the antisite's p energy by a further 5.6 to 5.8 eV to reach threshold. To bind a hole, the p energy would have to rise instead, by about 14 eV. These are required shifts of an orbital, not energies of the distortion. A distortion that also changes the bonds has a different threshold.

**Q.** My samples are 4H-SiC, not cubic. The gap is wider, so there is more room for a level.

**A.** The gap of 4H-SiC is roughly 3.3 eV, and its sites are not all equivalent. To try a host with a wider gap, I reduced the silicon–silicon coupling until the model gap was 3.6 eV, with all other parameters fixed. The p threshold, extrapolated as before, moved from −7.8 to −5.0 eV; evaluated at the edge itself, it moved from −8.0 to −5.2 eV. Most of this change comes from the altered shape of the conduction bands, not from the gap: raising the original bands rigidly to the same gap moves the threshold only from −8.0 to −7.3 eV. The margin shrank, but the antisite's −2.2 eV is still less than half the required strength. Its s channel also stays unbound, but with a smaller margin: the s threshold at the edge moves from −14.3 to −6.8 eV, so the antisite's −3.7 eV is slightly more than half of it. This remains a cubic lattice, so it tests sensitivity to the host bands and does not prove the result for 4H. First-principles calculations are the proper evidence for the real defect; the model shows why an abundant antisite can lack a level.

**Q.** Now return to my measurement. Why does the rarer vacancy produce a peak?

**A.** Its level changes occupation. Let f be the occupied fraction of traps at depth E_t below E_c. In equilibrium, emission balances capture:

e_n f = σ v n (1−f),

where σ is the capture cross-section, v the thermal speed and n here the free-electron density. With degeneracy factors set to one,

(1−f)/f = exp[(E_c − E_t − E_F)/kT], n = N_c exp[−(E_c − E_F)/kT],

where N_c is the effective density of conduction states. Multiplying these, the Fermi energy cancels:

e_n = σ v N_c exp(−E_t/kT).

DLTS compares the transient at two times, t₁ and t₂. Its magnitude is proportional to

S = exp(−e_n t₁) − exp(−e_n t₂).

Setting dS/de_n = 0 gives t₁ exp(−e_n t₁) = t₂ exp(−e_n t₂), or

e_n = ln(t₂/t₁)/(t₂ − t₁).

For 10 and 100 ms this is 25.6 s⁻¹. Take the rough values E_t = 0.65 eV and σ = 10⁻¹⁵ cm², with a mass of 0.77 electron masses in both v = √(3kT/m) and N_c. Solving for temperature puts the vacancy peak near 327 K.

**Q.** And its height?

**A.** Consider a one-sided junction with donor density N_d and total band bending V, in volts. If n_t electrons per unit volume are trapped, the depletion charge density is e(N_d − n_t). Integrating Poisson's equation gives

V = e(N_d − n_t)W²/(2ε_s),

where W is the depletion width and ε_s the permittivity. Capacitance is proportional to 1/W, hence to √(N_d − n_t) at fixed V. Relative to the value after emission,

ΔC/C = √(1 − n_t/N_d) − 1 ≈ −n_t/(2N_d).

For N_d = 10¹⁶ cm⁻³ the vacancies give −6.6×10¹²/(2×10¹⁶) = −3.3×10⁻⁴. If the antisites had the same kind of level, the square-root formula would give −5.3×10⁻², a far larger signal. Without a transition level their charge does not change, n_t = 0, and their contribution is zero.

**Q.** How close is that example to a real diode?

**A.** The doping is ordinary for a test structure, and the vacancy density is within the rough range of 10¹² to 10¹³ cm⁻³ seen in as-grown epitaxial layers. The 2300 K is closer to bulk growth; epitaxy is cooler, and defects can also move and react during cooling. The real vacancy level can release two electrons, which would double the step.

The assumption of uniform emptying also fails. At V = 10 V the width is 1.04 µm, but in a strip of width λ at its outer edge the level stays below the Fermi energy and filled. At a distance λ inside that edge the bands have bent by eN_dλ²/(2ε_s) volts, and the level meets the Fermi energy where this bending, in eV, equals E_t − (E_c − E_F). At the peak temperature E_c − E_F = kT ln(N_c/N_d) = 0.21 eV, so the bending is 0.44 V and λ/W = √(0.44/10) = 0.21. Suppose that the filling pulse had filled the traps almost up to the junction. Charge at distance x from the junction enters the voltage with weight x, so the signal is multiplied by

(W−λ)²/W² = 0.79² = 0.62.

That lowers the one-electron step to about −2.1×10⁻⁴.

The largest field is 0.19 MV/cm. If emission left an attractive charged centre, its barrier would drop. The energy −e²/(4πε_s r) − eFr has its maximum at r² = e/(4πε_s F), with value −√(e³F/πε_s). This is 0.11 eV below the zero-field barrier, enough to shift a peak noticeably. It does not apply to a centre left neutral.

**Q.** Then may I reverse my inference and say that a defect absent from DLTS has no level?

**A.** No. With these times and this cross-section, a scan from 80 to 700 K covers depths from about 0.14 to 1.5 eV below E_c. A level deeper in a 3.3 eV gap can be missed, as can one with a very small capture cross-section. A missing peak limits the density of centres that exchange electrons within that window. It sets no limit on the density of antisites that remain neutral.
